# Two-step screening in the constrained random-phase approximation (cRPA): a numerical check

```python
# Constrained RPA. Result under test: with P = Pd + Pr, W = (1 - v P)^-1 v and
# Wr = (1 - v Pr)^-1 v, one has W = (1 - Wr Pd)^-1 Wr; with Pd = B chi B^T (B = products
# of target orbitals) also B^T W B = (1 - U chi)^-1 U, where U = B^T Wr B.
# v bare interaction; P(z) = sum_ia rho_ia 4 gap/(z^2 - gap^2) rho_ia^T (closed shell, real
# orbitals); Pd = transitions with both levels in the target, Pr = the rest; z2 = z^2.
# Independent roads: word expansion, quadrature of G G, self-consistent test-charge
# finite differences, and the pole expansion from the RPA eigenproblem. Energies in eV.
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.optimize import newton
from pyscf import gto, scf, dft, ao2mo

HA = physical_constants['Hartree energy in eV'][0]
def bubble(R, gaps, z2): return (R * (4 * gaps / (z2 - gaps**2))) @ R.T
def screen(v, P): return np.linalg.solve(np.eye(len(v)) - v @ P, v)
def rpa_modes(R, gaps, v):
    s = np.sqrt(gaps)
    om2, X = np.linalg.eigh(np.diag(gaps**2) + 4 * s[:, None] * (R.T @ v @ R) * s[None, :])
    return om2, v @ R @ (2 * s[:, None] * X), X
def w_poles(v, modes, z2): return v + (modes[1] / (z2 - modes[0])) @ modes[1].T
def dev(a, b): return float(np.max(np.abs(a - b)))
def eigs(a): return np.linalg.eigvalsh((a + a.T) / 2)

# ---- order-by-order expansion in noncommuting symbols
vs, ds, rs = sp.symbols('v d r', commutative=False)
full, rest, two = [vs], [vs], [vs]
for n in range(1, 7):
    full.append(sp.expand(full[-1] * (ds + rs) * vs))
    rest.append(rest[-1] * rs * vs)
    two.append(sp.expand(rest[n] + sum(rest[k] * ds * two[n - 1 - k] for k in range(n))))
    assert sp.expand(full[n] - two[n]) == 0
print("words at order 6 in P, identical on both sides:", len(two[6].args))

# ---- chain model
N, nocc, hop, v0 = 10, 5, -1.0, 4.0
x = np.arange(N)
H0 = np.diag(0.5 * (-1.0)**x + 0.05 * x) + hop * (np.eye(N, k=1) + np.eye(N, k=-1))
v = v0 / np.sqrt(1 + (x[:, None] - x[None, :])**2)
eps, C = np.linalg.eigh(H0)
tgt = [3, 4, 5, 6]
tr = [(i, a) for i in range(nocc) for a in range(nocc, N)]
R = np.array([C[:, i] * C[:, a] for i, a in tr]).T
gaps = np.array([eps[a] - eps[i] for i, a in tr])
ind = np.array([i in tgt and a in tgt for i, a in tr])
def split(z2): return bubble(R[:, ind], gaps[ind], z2), bubble(R[:, ~ind], gaps[~ind], z2)
print(f"chain: N={N}, electrons={2*nocc}, hopping={hop} eV, v0={v0} eV")
print("chain target levels (eV):", np.round(eps[tgt], 4))
print(f"chain transitions: d {ind.sum()}, r {(~ind).sum()}; min gap d {gaps[ind].min():.4f}, r {gaps[~ind].min():.4f} eV")

mu, I = (eps[nocc - 1] + eps[nocc]) / 2, np.eye(N)
nodes, wts = np.polynomial.legendre.leggauss(400)
Pq = np.zeros((N, N), complex)
for th, wt in zip(nodes * np.pi / 2, wts * np.pi / 2):
    nu = np.tan(th)
    G1 = np.linalg.inv((mu + 1j * (nu + 1.0)) * I - H0)
    G2 = np.linalg.inv((mu + 1j * nu) * I - H0)
    Pq += 2 * G1 * G2.T * wt / np.cos(th)**2 / (2 * np.pi)
e = dev(Pq, sum(split(-1.0))); assert e < 1e-9
print(f"P(i 1 eV): quadrature of GG vs transition sum, max dev {e:.1e} 1/eV")

def density(dV, constrained):
    dH = C.T @ (dV[:, None] * C)
    if constrained: dH[np.ix_(tgt, tgt)] = 0
    Y = C @ np.linalg.eigh(np.diag(eps) + dH)[1][:, :nocc]
    return 2 * (Y**2).sum(1)
n0 = density(np.zeros(N), False)
def total_potential(ext, constrained):
    dV = 0.3 * ext
    for _ in range(5000):
        res = ext + v @ (density(dV, constrained) - n0) - dV
        if np.max(np.abs(res)) < 1e-12: return dV
        dV = dV + 0.1 * res
    raise RuntimeError("Hartree loop not converged")
def test_charge(constrained, q=2e-4):
    return np.array([(total_potential(q * v[:, j], constrained)
                      - total_potential(-q * v[:, j], constrained)) / (2 * q) for j in range(N)]).T
Pd, Pr = split(0.0)
Wr = screen(v, Pr); W2 = screen(Wr, Pd)
Wfd, Wrfd = test_charge(False), test_charge(True)
e1, e2 = dev(Wfd, W2), dev(Wrfd, Wr)
assert e1 < 1e-5 and e2 < 1e-5   # central-difference error of order q^2
print(f"static test charge vs two-step W: {e1:.1e} eV; constrained vs Wr: {e2:.1e} eV")
bad = [dev(np.linalg.solve(I - Pd @ Wr, Wr), Wfd), dev(Wr + screen(v, Pd) - v, Wfd),
       dev(screen(Wr, Pd + Pr), Wfd)]
assert min(bad) > 1e-2 and eigs(W2 - screen(Wr, Pd + Pr)).min() > -1e-10
print("errors (eV) wrong order, additive, Pr counted twice:", np.round(bad, 4))

modes, modes_r = rpa_modes(R, gaps, v), rpa_modes(R[:, ~ind], gaps[~ind], v)
assert modes_r[0][0] >= gaps[~ind].min()**2 and modes[0][0] >= gaps.min()**2
print(f"chain lowest pole of W {np.sqrt(modes[0][0]):.4f} eV, of Wr {np.sqrt(modes_r[0][0]):.4f} eV")
lam, Q = np.linalg.eigh(v); vh = (Q * np.sqrt(lam)) @ Q.T
worst = 0.0
for z in (0.0, 0.7j, 3j, 1.3 + 0.1j, 2.5 + 0.05j):
    z2 = complex(z)**2
    a, b = split(z2); wr = screen(v, b); wp = w_poles(v, modes, z2)
    worst = max(worst, dev(screen(wr, a), wp), dev(wr, w_poles(v, modes_r, z2)))
    det2 = np.linalg.det(I - v @ b) * np.linalg.det(I - wr @ a)
    assert abs(det2 / np.prod((z2 - modes[0]) / (z2 - gaps**2)) - 1) < 1e-9
    assert dev(vh @ np.linalg.solve(I - vh @ (a + b) @ vh, vh), wp) < 1e-9
    if abs(z2.imag) < 1e-14:
        assert min(eigs(wp.real).min(), eigs((wr - wp).real).min(), eigs(v - wr.real).min()) > -1e-10
assert worst < 1e-9
print(f"two-step vs pole expansion at 5 complex z, max dev {worst:.1e} eV")

Pi = np.diag(((x >= 3) & (x <= 6)).astype(float))
Pdp = Pi @ (Pd + Pr) @ Pi; Prp = Pd + Pr - Pdp; Wrp = screen(v, Prp)
assert eigs(Prp).max() > 1e-3 and min(eigs(v - Wrp).min(), eigs(Wrp).min()) < -1e-3
assert dev(screen(Wrp, Pdp), Wfd) < 1e-5
print(f"site-projector split (sites 3-6): max eig Pr {eigs(Prp).max():.4f} 1/eV")
print(f"  min eig (v-Wr) {eigs(v-Wrp).min():.4f} eV, min eig Wr {eigs(Wrp).min():.4f} eV")

Ct = C[:, tgt]
cen, T = np.linalg.eigh(Ct.T @ (x[:, None] * Ct)); wan = Ct @ T
B = np.array([wan[:, a] * wan[:, b] for a in range(4) for b in range(4)]).T
A = np.array([np.outer(T[tgt.index(i)], T[tgt.index(a)]).ravel()
              for (i, a), k in zip(tr, ind) if k]).T
ons = [0, 5, 10, 15]
U0 = B.T @ Wr @ B
for z2 in (0.0, -4.0):
    chi = bubble(A, gaps[ind], z2); a, b = split(z2)
    assert dev(B @ chi @ B.T, a) < 1e-12
    U = B.T @ screen(v, b) @ B; Wex = B.T @ w_poles(v, modes, z2) @ B
    assert dev(screen(U, chi), Wex) < 1e-10
    Uloc = np.zeros_like(U); Uloc[ons, ons] = U[ons, ons]
    Wloc = screen(Uloc, chi)
    assert dev(Wloc[ons, ons], Wex[ons, ons]) > 1e-2
    print(f"localized orbital at x={cen[1]:.3f}, z=i{np.sqrt(abs(z2)):.0f} eV: v {(B.T@v@B)[5,5]:.4f} U {U[5,5]:.4f} W {Wex[5,5]:.4f} eV")
    print(f"  W from on-site U only {Wloc[5,5]:.4f} eV, W from static U {screen(U0, chi)[5,5]:.4f} eV")
assert dev(screen(U0, chi), Wex) > 1e-3

# ---- Zn atom, PBE/def2-TZVP; operators act on orbital pairs, V = (pq|rs)
scf.hf.MUTE_CHKFILE = True
mol = gto.M(atom='Zn 0 0 0', basis='def2-tzvp', verbose=0)
mf = dft.RKS(mol); mf.xc = 'pbe'; mf.chkfile = None; mf.conv_tol = 1e-11
mf.kernel(); assert mf.converged
Cm, en, nm, no = mf.mo_coeff, mf.mo_energy * HA, mol.nao, mol.nelectron // 2
lao = np.concatenate([[mol.bas_angular(s)] * (mol.bas_nctr(s) * (2 * mol.bas_angular(s) + 1))
                      for s in range(mol.nbas)])
pop = Cm * (mol.intor('int1e_ovlp') @ Cm)
lw = np.array([pop[lao == l].sum(0) for l in range(lao.max() + 1)])
lmo = lw.argmax(0)
s4 = max(p for p in range(no) if lmo[p] == 0)
d3 = [p for p in range(no) if lmo[p] == 2]
p4 = [p for p in range(no, nm) if lmo[p] == 1][:3]
tA, tB = [s4] + p4, d3 + [s4] + p4
assert len(d3) == 5 and lw.max(0)[tB].min() > 0.9999 and np.ptp(en[p4]) < 1e-5
trz = [(i, a) for i in range(no) for a in range(no, nm)]
pairs = trz + [(p, q) for p in tB for q in tB if p <= q and (p < no) == (q < no)]
idx = [p * nm + q for p, q in pairs]
eri = ao2mo.incore.full(mol.intor('int2e', aosym='s8'), Cm, compact=False).reshape(nm * nm, -1)
V = eri[np.ix_(idx, idx)] * HA
Rz = np.eye(len(pairs))[:, :len(trz)]
gz = np.array([en[a] - en[i] for i, a in trz])
inA = np.array([i in tA and a in tA for i, a in trz])
inB = np.array([i in tB and a in tB for i, a in trz])
def wr_zn(mask, z2): return screen(V, bubble(Rz[:, ~mask], gz[~mask], z2))
mz, mzr = rpa_modes(Rz, gz, V), rpa_modes(Rz[:, ~inA], gz[~inA], V)
k, k2, ss = pairs.index((s4, p4[0])), pairs.index((s4, p4[1])), pairs.index((s4, s4))
dd = [pairs.index((p, p)) for p in d3]
D = gz[k]
print(f"Zn PBE/def2-TZVP: E = {mf.e_tot:.6f} Ha, {nm} orbitals, {len(trz)} transitions; 1 Ha = {HA:.6f} eV")
print(f"eps 3d {en[d3].mean():.4f}, 4s {en[s4]:.4f}, 4p {en[p4[0]]:.4f} eV; Delta {D:.4f} eV")
print(f"bare (sp|sp) v = {V[k,k]:.4f} eV")
last = -1.0
for om in (0.0, 5.0, 20.0, 100.0):
    WrA, Wp = wr_zn(inA, -om**2), w_poles(V, mz, -om**2)
    U, f = WrA[k, k], 4 * D / (D**2 + om**2)
    assert abs(U / (1 + f * U) - Wp[k, k]) < 1e-5 and abs(WrA[k, k2]) < 1e-5
    assert last < U < V[k, k] and Wp[k, k] < U
    assert abs(WrA[ss, ss] - Wp[ss, ss]) < 1e-5 and dev(WrA[np.ix_(dd, dd)], Wp[np.ix_(dd, dd)]) < 1e-5
    last = U
    print(f"w=i{om:.0f} eV: U {U:.5f} eV, 4D/(D^2+w^2) {f:.5f} 1/eV, 1+fU {1+f*U:.5f}")
    print(f"  W two-step {U/(1+f*U):.5f} eV, W all-transition poles {Wp[k,k]:.5f} eV")
assert abs(wr_zn(inA, -1e10)[k, k] - V[k, k]) < 1e-3
WrA, Wp = wr_zn(inA, 0.0), w_poles(V, mz, 0.0)
U0z = WrA[k, k]
print(f"static U(sp|sp) {U0z/HA:.5f} Ha, static W(sp|sp) {Wp[k,k]/HA:.5f} Ha")
print(f"(4s4s|4s4s): v {V[ss,ss]:.4f}, U {WrA[ss,ss]:.4f}, W {Wp[ss,ss]:.4f} eV")
avg = lambda M: M[np.ix_(dd, dd)].mean()
print(f"3d average (mm|m'm'): v {avg(V):.4f}, U {avg(WrA):.4f}, W {avg(Wp):.4f} eV")

weight = (mz[2][inA]**2).sum(0)
root = int(np.where(weight > 0.5)[0][0]); Om_full = np.sqrt(mz[0][root])
Om_stat, Om_bare = np.sqrt(D**2 + 4 * D * U0z), np.sqrt(D**2 + 4 * D * V[k, k])
Om = newton(lambda w: w * w - D**2 - 4 * D * wr_zn(inA, w * w)[k, k], Om_stat, tol=1e-9)
assert abs(Om - Om_full) < 1e-5 and abs(Om_stat - Om_full) > 1e-3 and Om_bare > Om_stat
assert mzr[0][0] >= gz[~inA].min()**2 * (1 - 1e-9)
print(f"smallest r gap {gz[~inA].min():.4f} eV, lowest r-only RPA mode {np.sqrt(mzr[0][0]):.4f} eV")
print(f"full direct-RPA 4s->4p: {Om_full:.5f} eV = {Om_full/HA:.5f} Ha, sp weight {weight[root]:.4f}")
print(f"pole condition with U(Omega): {Om:.5f} eV, U(Omega) {wr_zn(inA, Om*Om)[k,k]:.5f} eV")
print(f"with static U: {Om_stat:.5f} eV; with bare v: {Om_bare:.5f} eV")

sel = [j for j, (p, q) in enumerate(pairs) if p in tB and q in tB]
blk = np.ix_(sel, sel); eB = 0.0
for z2 in (0.0, -100.0):
    UB = wr_zn(inB, z2)[blk]; chiB = bubble(Rz[:, inB], gz[inB], z2)[blk]
    eB = max(eB, dev(screen(UB, chiB), w_poles(V, mz, z2)[blk]))
WrB = wr_zn(inB, 0.0)
assert eB < 1e-7 and WrB[k, k] > U0z + 1e-4 and abs(avg(WrB) - avg(Wp)) < 1e-5
print(f"target 3d4s4p: {len(sel)} pairs, {inB.sum()} transitions, closure dev {eB:.1e} eV")
print(f"  static U(sp|sp) {WrB[k,k]:.5f} eV, 3d average U {avg(WrB):.4f} eV")
print("success")
```

Output:

```
words at order 6 in P, identical on both sides: 64
chain: N=10, electrons=10, hopping=-1.0 eV, v0=4.0 eV
chain target levels (eV): [-0.7365 -0.2343  0.6843  1.1865]
chain transitions: d 4, r 21; min gap d 0.9186, r 1.8550 eV
P(i 1 eV): quadrature of GG vs transition sum, max dev 2.0e-14 1/eV
static test charge vs two-step W: 1.8e-08 eV; constrained vs Wr: 2.3e-08 eV
errors (eV) wrong order, additive, Pr counted twice: [0.7809 0.1824 0.2481]
chain lowest pole of W 1.0264 eV, of Wr 2.0203 eV
two-step vs pole expansion at 5 complex z, max dev 6.1e-14 eV
site-projector split (sites 3-6): max eig Pr 0.1011 1/eV
  min eig (v-Wr) -0.9767 eV, min eig Wr -50.8613 eV
localized orbital at x=3.556, z=i0 eV: v 2.2863 U 2.1628 W 1.9811 eV
  W from on-site U only 1.2800 eV, W from static U 1.9811 eV
localized orbital at x=3.556, z=i2 eV: v 2.2863 U 2.2171 W 2.1219 eV
  W from on-site U only 1.6332 eV, W from static U 2.0834 eV
Zn PBE/def2-TZVP: E = -1779.129864 Ha, 48 orbitals, 495 transitions; 1 Ha = 27.211386 eV
eps 3d -10.5829, 4s -5.8324, 4p -1.0914 eV; Delta 4.7410 eV
bare (sp|sp) v = 1.4117 eV
w=i0 eV: U 1.02568 eV, 4D/(D^2+w^2) 0.84371 1/eV, 1+fU 1.86537
  W two-step 0.54985 eV, W all-transition poles 0.54985 eV
w=i5 eV: U 1.06631 eV, 4D/(D^2+w^2) 0.39943 1/eV, 1+fU 1.42592
  W two-step 0.74780 eV, W all-transition poles 0.74780 eV
w=i20 eV: U 1.24787 eV, 4D/(D^2+w^2) 0.04489 1/eV, 1+fU 1.05601
  W two-step 1.18168 eV, W all-transition poles 1.18168 eV
w=i100 eV: U 1.35964 eV, 4D/(D^2+w^2) 0.00189 1/eV, 1+fU 1.00257
  W two-step 1.35615 eV, W all-transition poles 1.35615 eV
static U(sp|sp) 0.03769 Ha, static W(sp|sp) 0.02021 Ha
(4s4s|4s4s): v 9.1466, U 8.1001, W 8.1001 eV
3d average (mm|m'm'): v 28.4407, U 14.8829, W 14.8829 eV
smallest r gap 8.9498 eV, lowest r-only RPA mode 9.4915 eV
full direct-RPA 4s->4p: 6.32354 eV = 0.23239 Ha, sp weight 0.9374
pole condition with U(Omega): 6.32354 eV, U(Omega) 0.92335 eV
with static U: 6.47516 eV; with bare v: 7.01775 eV
target 3d4s4p: 45 pairs, 18 transitions, closure dev 3.3e-11 eV
  static U(sp|sp) 1.08672 eV, 3d average U 14.8829 eV
success
```
